Dear colleague,

Here is the derivation of the activities in a reciprocal salt melt $\mathrm{A,B/\!/X,Y}$, with $\mathrm{A^+,B^+}$ as cations and $\mathrm{X^-,Y^-}$ as anions. It leads from the ion fractions to the activity of AX, the shape of its liquidus isotherms and the condition for demixing.

## Composition and premises

Four ion amounts subject to one neutrality condition,

$$n_A+n_B=n_X+n_Y=n,$$

leave three independent components. At fixed $n$ two composition variables remain. I use the ionic fractions

$$u=y_A=\frac{n_A}{n},\qquad v=y_X=\frac{n_X}{n},\qquad y_B=1-u,\qquad y_Y=1-v .$$

All charges are single, so these are also the equivalent fractions. The compositions fill a square with AX at $(u,v)=(1,1)$, BY at $(0,0)$, AY at $(1,0)$ and BX at $(0,1)$.

The premises, at fixed pressure, are these:

1. Cations mix randomly on cation sites and anions on anion sites (Temkin).
2. Each cation has $z$ anion neighbours. A mole of $i$–$j$ contacts contributes $g_{ij}/z$ to the Gibbs energy, and there is no other non-configurational contribution.
3. The activity of a salt refers to its pure liquid at the same temperature and pressure.

A pure liquid $ij$ has $z$ moles of contacts per mole of salt, so $g_{ij}$ is its molar Gibbs energy.

## The Gibbs energy

With $N$ sites of each kind, the number of arrangements is

$$W=\frac{N!}{N_A!\,N_B!}\,\frac{N!}{N_X!\,N_Y!}.$$

Stirling's formula for large numbers turns $k_B\ln W$ into the entropy $-nR\sum_k y_k\ln y_k$, with $k$ running over all four ions. Random occupation gives $nz\,y_iy_j$ moles of $i$–$j$ contacts. The total Gibbs energy is therefore

$$\mathcal G=\frac1n\sum_{i=A,B}\ \sum_{j=X,Y}n_in_jg_{ij}+RT\sum_{k}n_k\ln\frac{n_k}{n}. \tag{1}$$

## The activity of AX

Adding $d\xi$ moles of AX raises $n_A$, $n_X$ and $n$ by $d\xi$ each and keeps the melt neutral. The chemical potential is $\mu_{AX}=d\mathcal G/d\xi$.

For the cations, the entropy term gives

$$RT\left[\ln y_A+1-\frac{n_A+n_B}{n}\right]=RT\ln y_A ,$$

and the anions likewise give $RT\ln y_X$. The contact term gives

$$y_Xg_{AX}+y_Yg_{AY}+y_Ag_{AX}+y_Bg_{BX}-\sum_{i,j}y_iy_jg_{ij}.$$

Now collect the coefficients:

- $g_{AX}$: $\;y_X+y_A-y_Ay_X=1-y_By_Y$
- $g_{AY}$: $\;y_Y-y_Ay_Y=y_By_Y$
- $g_{BX}$: $\;y_B-y_By_X=y_By_Y$
- $g_{BY}$: $\;-y_By_Y$

Define the exchange Gibbs energy of $\mathrm{AX+BY\to AY+BX}$ between pure liquids,

$$\Delta G_x=g_{AY}+g_{BX}-g_{AX}-g_{BY}.$$

Then $\mu_{AX}=g_{AX}+RT\ln a_{AX}$ with

$$\boxed{RT\ln a_{AX}=RT\ln(y_Ay_X)+y_By_Y\,\Delta G_x} \tag{2}$$

This is the Flood–Førland–Grjotheim expression for a system whose four binary edges mix ideally. On the two edges that meet at AX, $y_By_Y=0$ and the correction vanishes. For $\Delta G_x=0$ the Temkin activity $y_Ay_X$ remains.

Relabelling the ions gives the other three salts. The correction is $+y_Ay_X\Delta G_x$ for BY, $-y_By_X\Delta G_x$ for AY and $-y_Ay_Y\Delta G_x$ for BX. As a check, form $\mu_{AX}+\mu_{BY}-\mu_{AY}-\mu_{BX}$. The logarithms cancel, the pure-liquid terms give $-\Delta G_x$, and the corrections give $\Delta G_x$ times

$$y_By_Y+y_Ay_X+y_By_X+y_Ay_Y=1 .$$

The sum is zero, as it must be for four salts made from three independent components.

From here on I take $\Delta G_x>0$. The pair AX + BY then has the lower Gibbs energy as pure liquids, and I call it the stable pair.

## Stability of the melt

Let $G=\mathcal G/n$. Its second derivatives are

$$G_{uu}=\frac{RT}{u(1-u)},\qquad G_{vv}=\frac{RT}{v(1-v)},\qquad G_{uv}=-\Delta G_x,$$

so the determinant of the Hessian is

$$G_{uu}G_{vv}-G_{uv}^2=\frac{(RT)^2}{u(1-u)\,v(1-v)}-\Delta G_x^2. \tag{3}$$

Since $u(1-u)\le\frac14$ and $v(1-v)\le\frac14$, the determinant is at least $16(RT)^2-\Delta G_x^2$. For $4RT>\Delta G_x$ it is positive throughout the interior of the square. With $G_{uu}>0$ this makes $G$ strictly convex there, and the liquid is stable against demixing.

For $4RT<\Delta G_x$, use the fact that $G$ differs by a linear function of $u$ and $v$ from

$$\Phi(u,v)=-\Delta G_x\left(u-\tfrac12\right)\left(v-\tfrac12\right)+RT\,[\sigma(u)+\sigma(v)],$$

where $\sigma(x)=x\ln x+(1-x)\ln(1-x)$. Linear terms do not affect phase coexistence. Let $\varphi(x)=\Phi(x,x)$ be the value on the AX–BY diagonal. Then

$$\Phi(u,v)=\tfrac12[\varphi(u)+\varphi(v)]+\tfrac12\Delta G_x\,(u-v)^2,$$

so the minima of $\Phi$ lie on the diagonal, at the minima of $\varphi$. Setting $\varphi'(x)=0$ with $m=2x-1$ gives

$$m=\tanh\!\left(\frac{\Delta G_x}{4RT}\,m\right). \tag{4}$$

Besides $m=0$ this has a pair of solutions $\pm m$ when $\Delta G_x>4RT$. In that case $\varphi''(\tfrac12)=8RT-2\Delta G_x<0$, so the centre is a maximum of $\varphi$. The slope of $\varphi$ tends to $-\infty$ at $x=0$ and to $+\infty$ at $x=1$, so the minima are interior and lie at $\pm m$. They are equally deep because $\varphi(x)=\varphi(1-x)$. One horizontal plane touches $\Phi$ at both and lies below it elsewhere. These are two coexisting liquids, joined by a tie line along the diagonal.

If $\Delta G_x$ does not depend on temperature, melts on the diagonal between these two compositions demix below

$$\boxed{T_c=\frac{\Delta G_x}{4R}} \tag{5}$$

and the critical point is the centre of the square.

## Liquidus isotherms

Let pure solid AX be the only solid considered, with melting temperature $T_m$ and an enthalpy of fusion $L$ independent of temperature. Let $\Delta G_{fus}$ be the Gibbs energy of pure liquid AX minus that of the solid. Equilibrium with the melt requires $RT\ln a_{AX}=-\Delta G_{fus}$. The Gibbs–Helmholtz equation, integrated from $T$ to $T_m$, where $\Delta G_{fus}=0$, gives

$$\ln a_{AX}^{sat}=-\frac{L}{R}\left(\frac1T-\frac1{T_m}\right). \tag{6}$$

An isotherm with $T<T_m$ is thus a curve of constant $a_{AX}<1$. To locate it for $T>T_c$, follow a ray from the AX corner,

$$u=1-sp,\qquad v=1-sq,\qquad p,q>0 .$$

Adding AX to a melt on this ray leaves $n_B$ and $n_Y$ unchanged, so $s\propto1/n$. Hence

$$\mu_{AX}=\frac{d(nG)}{dn}=G-s\frac{dG}{ds},\qquad \frac{d\mu_{AX}}{ds}=-s\frac{d^2G}{ds^2}<0$$

by the convexity just shown. The activity falls steadily from 1 at the corner to 0 where the ray meets $u=0$ or $v=0$. Each ray therefore crosses the isotherm once.

At every interior point (2) gives a higher activity than $y_Ay_X$, so the crossing lies farther from the corner than on the Temkin curve $y_Ay_X=a_{AX}^{sat}$. The end points on the two edges do not move. The isotherm of AX is therefore bowed out relative to the Temkin curve, and exchanging the labels shows the same for BY. For AY and BX the correction is negative, and the same argument draws their isotherms in.

## Illustration: Li,Na//F,Cl

Set A = Li, B = Na, X = F and Y = Cl. The energies here are parameters of a model, not data for the real salts. I assume $\Delta G_x$ = 30 kJ/mol, independent of temperature, which makes LiF + NaCl the stable pair of the model. For its solid LiF I assume $T_m$ = 1100 K and $L$ = 27 kJ/mol.

Equation (5) gives $T_c$ = 902 K. Choose $T$ = 1000 K, which is above $T_c$, so the model liquid is a single phase at all compositions.

In the melt with all four fractions equal to $\frac12$, the Temkin activity of LiF is $\frac14$. Equation (2) multiplies it by $\exp[\Delta G_x/(4RT)]$ = 2.46, which gives $a_{\mathrm{LiF}}$ = 0.616. Saturation with solid LiF requires, from (6), $a^{sat}_{\mathrm{LiF}}$ = 0.744, so this melt is unsaturated.

On the LiF–NaCl diagonal, $y_{\mathrm{Li}}=y_{\mathrm F}=x$, and saturation is reached where

$$2\ln x+\frac{\Delta G_x}{RT}(1-x)^2=\ln a^{sat}_{\mathrm{LiF}} .$$

The solution is $x$ = 0.806, whereas the Temkin activity alone would give $x=\sqrt{a^{sat}_{\mathrm{LiF}}}$ = 0.863. The exchange term has moved the 1000 K isotherm away from the LiF corner, toward NaCl.